# Does a 20 nm gallium droplet hold one GaAs(111) layer of arsenic?: verification in Python

```python
# Result under test: a hemispherical Ga droplet of radius R, with total atomic
# density n and arsenic fraction x, on a circular GaAs(111) facet of radius R
# holds the fraction  theta = 2 n x R / (3 sigma)  of the arsenic in one layer,
# with sigma = 4 / (sqrt(3) a^2) As atoms per area and a the lattice constant.
# For the given data theta is slightly below one.
# Lengths in nm, densities in atoms/nm^3 or atoms/nm^2, angles in degrees.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

R = 20.0              # droplet base radius and facet radius
n = 50.0              # all atoms per volume of liquid
x = 0.01              # arsenic atomic fraction
a = 0.5653            # GaAs cubic lattice constant near room temperature
x_eq = 0.005          # illustrative equilibrium arsenic fraction
beta_typical = 125.0  # rough contact angle in self-catalysed growth
T_growth, T_room = 873.0, 300.0
expansion = 6e-6      # rough linear expansion coefficient of GaAs, 1/K
rho_liquid = 5.7      # rough mass density of hot liquid gallium, g/cm^3
molar_mass = 69.72    # gallium, g/mol


def cap_volume(radius, beta_deg):
    c, s = np.cos(np.radians(beta_deg)), np.sin(np.radians(beta_deg))
    return np.pi * radius**3 / 3 * (1 - c)**2 * (2 + c) / s**3


def cap_volume_by_slices(radius, beta_deg):
    b = np.radians(beta_deg)
    sphere = radius / np.sin(b)
    centre = -sphere * np.cos(b)
    return quad(lambda z: np.pi * (sphere**2 - (z - centre)**2),
                0, centre + sphere)[0]


# Derived quantities
volume = 2 * np.pi * R**3 / 3
atoms = n * volume
as_held = x * atoms
sigma = 4 / (np.sqrt(3) * a**2)
area = np.pi * R**2
as_needed = sigma * area
theta = 2 * n * x * R / (3 * sigma)
shortfall = as_needed - as_held

# Volumes against direct integration
assert abs(cap_volume_by_slices(R, 90.0) / volume - 1) < 1e-10
for angle in (60.0, 93.0, beta_typical):
    assert abs(cap_volume_by_slices(R, angle) / cap_volume(R, angle) - 1) < 1e-9

# Plane sequence along [111], read from a small zinc-blende crystal
g = np.arange(-4, 5)
I, J, K = np.meshgrid(g, g, g, indexing="ij")
fcc = np.stack([I, J, K], axis=-1)[(I + J + K) % 2 == 0] * a / 2
normal = np.ones(3) / np.sqrt(3)
as_planes = np.unique(np.round(fcc @ normal, 8))
ga_planes = np.unique(np.round((fcc + a / 4) @ normal, 8))
layer_height = a / np.sqrt(3)
assert np.allclose(np.diff(as_planes), layer_height, atol=1e-7)
for low, high in zip(as_planes[:-1], as_planes[1:]):
    between = (ga_planes > low + 1e-6) & (ga_planes < high - 1e-6)
    if low >= ga_planes[0] - layer_height and high <= ga_planes[-1]:
        assert between.sum() == 1

# Count As atoms of one plane inside a circle and two hexagons, averaging
# over positions of the outline relative to the lattice
m = np.arange(-95, 96)
I, J = np.meshgrid(m, m, indexing="ij")
sites = np.stack([I, J, -I - J], axis=-1).reshape(-1, 3) * a / 2
e1 = np.array([1, -1, 0]) / np.sqrt(2)
e2 = np.array([1, 1, -2]) / np.sqrt(6)
plane = np.stack([sites @ e1, sites @ e2], axis=1)
cell1 = np.array([1, -1, 0]) * a / 2
cell2 = np.array([0, 1, -1]) * a / 2
phi = np.radians([0, 60, 120])
facet_normals = np.stack([np.cos(phi), np.sin(phi)])
apothem_in = R * np.sqrt(3) / 2
circle_counts, inner_counts, outer_counts = [], [], []
steps = 12
for p in range(steps):
    for q in range(steps):
        shift = ((p + 0.5) * cell1 + (q + 0.5) * cell2) / steps
        pts = plane + np.array([shift @ e1, shift @ e2])
        circle_counts.append(np.sum(np.sum(pts**2, axis=1) <= R**2))
        reach = np.max(np.abs(pts @ facet_normals), axis=1)
        inner_counts.append(np.sum(reach <= apothem_in))
        outer_counts.append(np.sum(reach <= R))
need_inner = sigma * 3 * np.sqrt(3) / 2 * R**2
need_outer = sigma * 2 * np.sqrt(3) * R**2
assert abs(np.mean(circle_counts) / as_needed - 1) < 1e-3
# hexagon edges can run along atomic rows, so the average converges slower
assert abs(np.mean(inner_counts) / need_inner - 1) < 5e-3
assert abs(np.mean(outer_counts) / need_outer - 1) < 5e-3

# The claim itself, from integrated volume and counted atoms
held_direct = x * n * cap_volume_by_slices(R, 90.0)
assert held_direct < min(circle_counts)
assert abs(held_direct / np.mean(circle_counts) - theta) < 1e-3
assert 0.9 < theta < 1.0
assert max(inner_counts) < held_direct   # reversal for the inscribed hexagon

# Margins
R_star = 3 * sigma / (2 * n * x)
x_star = 3 * sigma / (2 * n * R)
n_star = 3 * sigma / (2 * x * R)
density_counted = np.mean(circle_counts) / area
R_root = brentq(lambda r: x * n * cap_volume_by_slices(r, 90.0)
                - density_counted * np.pi * r**2, 5, 60)
assert abs(R_root / R_star - 1) < 2e-3
assert abs(x_star * n * cap_volume_by_slices(R, 90.0)
           / np.mean(circle_counts) - 1) < 2e-3
assert abs(x * n_star * cap_volume_by_slices(R, 90.0)
           / np.mean(circle_counts) - 1) < 2e-3
beta_star = brentq(lambda b: x * n * cap_volume(R, b) - as_needed, 60, 150)
assert x * n * cap_volume_by_slices(R, beta_star - 1) < as_needed
assert x * n * cap_volume_by_slices(R, beta_star + 1) > as_needed
theta_typical = x * n * cap_volume(R, beta_typical) / as_needed

# Usable arsenic: remove GaAs pairs one by one until x_eq is reached
usable = atoms * (x - x_eq) / (1 - 2 * x_eq)
as_left, all_left, pairs = as_held, atoms, 0
while as_left / all_left > x_eq:
    as_left -= 1
    all_left -= 2
    pairs += 1
assert abs(pairs - usable) <= 1.01

# Gallium supply
ga_held = (1 - x) * atoms
ga_share = as_needed / ga_held
assert ga_share < 0.02

# Random spread of the arsenic number for ideal mixing
spread = np.sqrt(atoms * x * (1 - x))
rng = np.random.default_rng(1)
picked = rng.random((300, 20000)) < x
sample_variance_per_atom = np.var(picked.sum(axis=1), ddof=1) / 20000
# 300 samples fix a variance to about 8 per cent; allow four such errors
assert abs(sample_variance_per_atom / (x * (1 - x)) - 1) < 0.33
assert shortfall > 5 * spread

# Thermal expansion of the crystal and rough density of the liquid
a_hot = a * (1 + expansion * (T_growth - T_room))
need_hot = 4 / (np.sqrt(3) * a_hot**2) * area
theta_hot = as_held / need_hot
n_rough = rho_liquid / molar_mass * constants.N_A * 1e-21
theta_rough = theta * n_rough / n
assert theta_hot < 1 and theta_rough < 1

print(f"Droplet and facet radius R            {R:.1f} nm")
print(f"Atomic density of liquid n            {n:.1f} atoms/nm^3")
print(f"Arsenic fraction x                    {100*x:.2f} at.%")
print(f"GaAs lattice constant a               {a:.4f} nm")
print(f"Droplet volume                        {volume:.0f} nm^3")
print(f"All atoms in droplet                  {atoms:.0f} atoms")
print(f"Arsenic held                          {as_held:.0f} atoms")
print(f"Layer height a/sqrt(3)                {layer_height:.4f} nm")
print(f"As spacing in plane a/sqrt(2)         {a/np.sqrt(2):.4f} nm")
print(f"Area per As atom                      {1/sigma:.4f} nm^2")
print(f"As areal density sigma                {sigma:.3f} atoms/nm^2")
print(f"Facet area                            {area:.1f} nm^2")
print(f"Arsenic needed, formula               {as_needed:.0f} atoms")
print(f"Arsenic needed, mean lattice count    {np.mean(circle_counts):.1f} atoms")
print(f"Lattice count, smallest               {min(circle_counts)} atoms")
print(f"Lattice count, largest                {max(circle_counts)} atoms")
print(f"Shortfall                             {shortfall:.0f} atoms")
print(f"Held/needed theta                     {theta:.4f} (no unit)")
print(f"Radius for equality                   {R_star:.2f} nm")
print(f"Arsenic fraction for equality         {100*x_star:.3f} at.%")
print(f"Liquid density for equality           {n_star:.1f} atoms/nm^3")
print(f"Contact angle for equality            {beta_star:.1f} degrees")
print(f"Rough typical contact angle           {beta_typical:.0f} degrees")
print(f"Held/needed at that angle             {theta_typical:.2f} (no unit)")
print(f"Needed, inscribed hexagon             {need_inner:.0f} atoms")
print(f"Held/needed, inscribed hexagon        {as_held/need_inner:.3f} (no unit)")
print(f"Needed, circumscribed hexagon         {need_outer:.0f} atoms")
print(f"Held/needed, circumscribed hexagon    {as_held/need_outer:.3f} (no unit)")
print(f"Gallium held                          {ga_held:.0f} atoms")
print(f"Share of gallium used by one layer    {100*ga_share:.2f} %")
print(f"Illustrative equilibrium fraction     {100*x_eq:.2f} at.%")
print(f"Usable arsenic, formula               {usable:.0f} atoms")
print(f"Usable arsenic, pair-by-pair removal  {pairs} atoms")
print(f"Usable/needed                         {usable/as_needed:.3f} (no unit)")
print(f"Random spread of arsenic number       {spread:.0f} atoms")
print(f"Shortfall/spread                      {shortfall/spread:.1f} (no unit)")
print(f"Rough growth temperature              {T_growth:.0f} K")
print(f"Reference temperature for a           {T_room:.0f} K")
print(f"Rough GaAs expansion coefficient      {expansion:.1e} 1/K")
print(f"Arsenic needed, expanded crystal      {need_hot:.0f} atoms")
print(f"Held/needed, expanded crystal         {theta_hot:.4f} (no unit)")
print(f"Rough mass density of hot liquid Ga   {rho_liquid:.1f} g/cm^3")
print(f"Molar mass of gallium                 {molar_mass:.2f} g/mol")
print(f"Atomic density from mass density      {n_rough:.1f} atoms/nm^3")
print(f"Held/needed with that density         {theta_rough:.3f} (no unit)")
print("checks complete")
```

Printed output:

```
Droplet and facet radius R            20.0 nm
Atomic density of liquid n            50.0 atoms/nm^3
Arsenic fraction x                    1.00 at.%
GaAs lattice constant a               0.5653 nm
Droplet volume                        16755 nm^3
All atoms in droplet                  837758 atoms
Arsenic held                          8378 atoms
Layer height a/sqrt(3)                0.3264 nm
As spacing in plane a/sqrt(2)         0.3997 nm
Area per As atom                      0.1384 nm^2
As areal density sigma                7.227 atoms/nm^2
Facet area                            1256.6 nm^2
Arsenic needed, formula               9081 atoms
Arsenic needed, mean lattice count    9081.4 atoms
Lattice count, smallest               9066 atoms
Lattice count, largest                9092 atoms
Shortfall                             704 atoms
Held/needed theta                     0.9225 (no unit)
Radius for equality                   21.68 nm
Arsenic fraction for equality         1.084 at.%
Liquid density for equality           54.2 atoms/nm^3
Contact angle for equality            93.0 degrees
Rough typical contact angle           125 degrees
Held/needed at that angle             2.96 (no unit)
Needed, inscribed hexagon             7510 atoms
Held/needed, inscribed hexagon        1.115 (no unit)
Needed, circumscribed hexagon         10014 atoms
Held/needed, circumscribed hexagon    0.837 (no unit)
Gallium held                          829380 atoms
Share of gallium used by one layer    1.09 %
Illustrative equilibrium fraction     0.50 at.%
Usable arsenic, formula               4231 atoms
Usable arsenic, pair-by-pair removal  4232 atoms
Usable/needed                         0.466 (no unit)
Random spread of arsenic number       91 atoms
Shortfall/spread                      7.7 (no unit)
Rough growth temperature              873 K
Reference temperature for a           300 K
Rough GaAs expansion coefficient      6.0e-06 1/K
Arsenic needed, expanded crystal      9019 atoms
Held/needed, expanded crystal         0.9289 (no unit)
Rough mass density of hot liquid Ga   5.7 g/cm^3
Molar mass of gallium                 69.72 g/mol
Atomic density from mass density      49.2 atoms/nm^3
Held/needed with that density         0.908 (no unit)
checks complete
```
